# Why binary compounds etch stoichiometrically from a non-stoichiometric surface

## What the dimensions and symmetries allow

A compound with bulk atomic fractions $x_A$ and $x_B=1-x_A$ is etched by an ion flux $J$ in a reactive gas. Let $c_A$ and $c_B=1-c_A$ be the fractions of A and B at the surface. Atoms of the etching gas held there are not counted. The component yield $y_i$ is defined by

$$\text{atoms } i \text{ removed per ion}=y_i c_i .$$

It measures how easily an exposed atom of element $i$ is removed. The element with the smaller $y_i$ is the harder one.

Suppose that ions cause all the removal, and that the solid has atomic density $n$ and an altered layer holding $N$ atoms A and B per unit area. The steady surface ratio $c_A/c_B$ is dimensionless. Of the available quantities, $J$ alone contains time, so for given yields it cannot appear in the answer. In a reactive gas the yields themselves depend on the coverage of etching gas, and hence on the ratio of gas flux to ion flux; here they are taken as given. The yields enter the rates only through the products $Jy_A$ and $Jy_B$. Multiplying both yields by one factor is therefore the same as changing $J$, and only their ratio can matter:

$$\frac{c_A}{c_B}=G\!\left(\frac{x_A}{x_B},\frac{y_A}{y_B},\frac{N}{n^{2/3}}\right).$$

Symmetry adds two constraints. Exchanging the names A and B must turn $G$ into $1/G$. If $y_A=y_B$, removal does not distinguish the elements, and the surface keeps the bulk composition: $G=x_A/x_B$. Any enrichment must therefore come from the yield ratio. The form of $G$, and the fate of $N/n^{2/3}$, follow from counting atoms.

## Why the removed material has the bulk composition

Assume that the altered layer starts with bulk composition, that the receding solid feeds it A and B in the bulk ratio, and that no A or B arrives from outside. In an ordered crystal the feed can deviate from the bulk ratio by part of one stacking period, an amount that does not grow with the etched depth and is neglected here. Let $R_A$ and $R$ be the numbers of A atoms and of all atoms removed per unit area so far, and let $S_t$ be the number that the receding solid has fed into the layer. If the layer held $N_0$ atoms at the start and holds $N$ now, of which $N_A$ are A, then

$$N_A=x_AN_0+x_AS_t-R_A,\qquad N=N_0+S_t-R .$$

Multiplying the second equation by $x_A$ and subtracting it from the first cancels $N_0$ and $S_t$:

$$N_A-x_AN=-R_A+x_AR .$$

With $\bar c_A=N_A/N$, the mean fraction of A in the layer, this becomes

$$R_A-x_AR=N(x_A-\bar c_A).$$

The left side is the excess of A removed, relative to stoichiometric removal. The right side is the deficit of A left in the layer. Both fractions lie between 0 and 1, so the deficit cannot exceed $N$ in magnitude, and

$$\left|\frac{R_A}{R}-x_A\right|\le\frac{N}{R}.$$

If the layer stays finite while etching continues, the right side tends to zero. No removal mechanism was assumed. Preferential removal can draw on the stock of the easy element in the altered layer, but that stock is finite. After that, A can leave no faster than the receding solid uncovers it.

## Why the harder element accumulates

At steady state the layer's stock of each element is constant. If $Y$ atoms leave per ion in total, $Y$ atoms enter from the bulk, of which $x_AY$ are A and $x_BY$ are B. Equating loss and supply gives

$$y_Ac_A=x_AY,\qquad y_Bc_B=x_BY .$$

Dividing the two equations gives

$$\boxed{\frac{c_A}{c_B}=\frac{x_A}{x_B}\,\frac{y_B}{y_A}}$$

The layer stock has dropped out, and both symmetry constraints are met. The surface composition compensates for the yields: an element that is half as easy to remove must be exposed twice as much, relative to the other, to leave in the bulk proportion. For a 1:1 compound the two removal fluxes are then equal. The yields that remain unequal are those per unit surface fraction.

Since $c_A+c_B=1$, adding $c_A=x_AY/y_A$ and $c_B=x_BY/y_B$ gives

$$\frac1Y=\frac{x_A}{y_A}+\frac{x_B}{y_B},\qquad Y=\frac{y_Ay_B}{D},\qquad D=x_By_A+x_Ay_B .$$

Hence $c_B=x_By_A/D$, and the enrichment is

$$c_B-x_B=\frac{x_B(y_A-D)}{D}=\frac{x_Ax_B(y_A-y_B)}{D},$$

where $y_A-x_By_A=x_Ay_A$ was used. The sign is that of $y_A-y_B$, so the harder element is enriched.

The same result follows from waiting times, without any mixing. Let each hit remove an exposed atom of element $i$ with probability $p_i$. The atom is still present after $m$ hits with probability $(1-p_i)^m$, so its mean exposure is

$$\sum_{m=0}^{\infty}(1-p_i)^m=\frac1{p_i}$$

hits. If every column of atoms has the bulk composition, atoms are uncovered in the bulk ratio, and the number exposed at any moment is proportional to the rate of uncovering times the waiting time, $x_i/p_i$. The condition matters. If independent columns differ in composition, those rich in the easy element recede faster without limit, the disturbed zone does not stay finite, and removal is not stoichiometric: for equal numbers of pure A and pure B columns the removed fraction of A stays at $p_A/(p_A+p_B)$. In zincblende, straight columns contain both elements along [111] but hold a single element along [001] and [110], so on those faces the result relies on mixing or on atoms being shielded by their neighbours. Hard atoms are common on the surface because each one stays there longer.

This picture was tested by simulating 20,000 independent columns of alternating A and B atoms, with $p_A=0.50$ and $p_B=0.20$. The mean waits are 2 and 5 hits, which predicts a surface fraction of A equal to $2/(2+5)=0.2857$. The simulation gave 0.2858. In alternating columns the removed ratio is imposed by the stacking, so a random alloy with $x_A=1/3$ was simulated as well. Its removed fraction of A was 0.3335, while its surface fraction was 0.166.

## How the surface gets there

Take a well-mixed layer with constant $N$ and constant yields, and let $\varphi$ be the ion fluence. The layer loses $y_Ac_A$ atoms A per ion and gains $x_A(y_Ac_A+y_Bc_B)$:

$$N\frac{dc_A}{d\varphi}=-y_Ac_A+x_A(y_Ac_A+y_Bc_B)=-x_By_Ac_A+x_Ay_B(1-c_A).$$

Collecting the terms in $c_A$ gives

$$N\frac{dc_A}{d\varphi}=-D\,(c_A-c_A^*),\qquad c_A^*=\frac{x_Ay_B}{D},$$

and, for a surface that starts at bulk composition,

$$c_A=c_A^*+(x_A-c_A^*)e^{-D\varphi/N}.$$

The minus sign expresses a restoring feedback. If A is too abundant, it leaves faster than it is supplied; if it is too scarce, it leaves more slowly. The stock $N$ sets the duration of the transient but not its end point.

## How large the effect is: indium phosphide

In a chlorine–argon plasma at low wafer temperature, indium is expected to be the harder element of InP because its chloride is less volatile than those of phosphorus. Take A = P and B = In, with round parameters: $J=10^{16}$ cm$^{-2}$ s$^{-1}$, $y_{\rm P}=2.0$, $y_{\rm In}=0.8$, $n=4\times10^{22}$ cm$^{-3}$ and a mixed layer 2 nm thick. The layer holds $N=8.0\times10^{15}$ cm$^{-2}$.

On the fresh surface the removal fluxes are $2.0\times0.5=1.0$ P and $0.8\times0.5=0.4$ In per ion, a ratio of 2.5. At steady state,

$$D=0.5\times2.0+0.5\times0.8=1.4,\qquad c_{\rm In}=\frac{0.5\times2.0}{1.4}=0.714,\qquad c_{\rm P}=0.286 .$$

The surface holds 2.5 indium atoms for each phosphorus atom, while the two removal fluxes are equal: $2.0\times0.286=0.8\times0.714=0.571$ atoms per ion. The total yield has fallen from 1.40 to 1.14, and the etch rate is

$$v=\frac{JY}{n}=2.86\ \text{nm/s}=171\ \text{nm/min}.$$

The relaxation fluence is $N/D=5.7\times10^{15}$ cm$^{-2}$, which takes 0.57 s. The departure from the steady composition falls to 1% of its initial value after $0.571\ln100=2.6$ s, when about 8 nm has been etched. The excess phosphorus lost is

$$N(x_{\rm P}-c_{\rm P})=8.0\times10^{15}\times0.214=1.7\times10^{15}\ \text{cm}^{-2}.$$

After 100 nm, or $4\times10^{17}$ atoms per cm$^2$, this excess has raised the phosphorus share of everything removed to only 0.504.

## Which yield controls the rate

Differentiating the law for $1/Y$ with respect to one yield, with the other held fixed, gives

$$-\frac{dY}{Y^2}=-\frac{x_i}{y_i^2}\,dy_i
\quad\Longrightarrow\quad
\frac{d\ln Y}{d\ln y_i}=\frac{x_iY}{y_i}=c_i .$$

For constant component yields, the relative sensitivity of the etch rate to each yield is the steady surface fraction of that element. Here a 1% increase in $y_{\rm In}$ raises the rate by about 0.7%, and a 1% increase in $y_{\rm P}$ by about 0.3%. Doubling $y_{\rm P}$ alone raises the total yield from 1.14 to 1.33; doubling $y_{\rm In}$ alone raises it to 1.78. However large $y_{\rm P}$ becomes, $Y$ cannot exceed $y_{\rm In}/x_{\rm In}=1.6$.

## What changes the answer and what does not

**Interdiffusion.** Let $z$ be the depth below the moving surface and $\mathcal D$ a constant interdiffusion coefficient. At steady state the flux of A towards the surface is the same at every depth. Deep in the bulk it equals $nvx_A$, so

$$nvc_A+n\mathcal D\frac{dc_A}{dz}=nvx_A .$$

The second term is positive because A diffuses towards the surface when its concentration increases with depth. At $z=0$ the same flux must equal the removal flux $Jy_Ac_A(0)$. Since $nv=JY$, this gives $y_Ac_A(0)=x_AY$, the balance found before. Diffusion leaves the surface composition unchanged. Solving for the profile gives

$$c_A(z)-x_A=[c_A(0)-x_A]\,e^{-vz/\mathcal D}.$$

Diffusion spreads the altered zone over a depth $\mathcal D/v$, which lengthens the transient. A numerical solution with $\mathcal D/v$ set to 20 grid cells gave a surface fraction of 0.2857 for P and a decay depth of 19.99 cells. For a rough value $\mathcal D=10^{-15}$ cm$^2$/s beneath the mixed layer, the example has $\mathcal D/v=0.035$ nm. This is less than an atomic spacing, so diffusion adds nothing significant to the assumed 2 nm of mixing. Inside the layer, ion mixing must be much faster: to keep a thickness $d=2$ nm well mixed, its effective diffusivity must be well above $vd\approx6\times10^{-14}$ cm$^2$/s.

**Unequal atomic sizes.** These change the number of atoms in a layer of given thickness, but the steady balance does not contain that number. Making indium twice as large as phosphorus in the integrated atom balance left $c_{\rm P}$ at 0.2857.

**Composition-dependent yields.** The removal of an atom may depend on its neighbours. The balance still holds, with both yields taken at the steady composition. For constant $N$,

$$N\frac{dc_A}{d\varphi}=-f(c_A),\qquad f=x_By_Ac_A-x_Ay_B(1-c_A).$$

For positive, continuous yields, $f$ is negative at $c_A=0$ and positive at $c_A=1$, so at least one steady composition exists. There may be several, and each one etches stoichiometrically, but those where $f$ falls through zero as $c_A$ increases are unstable, and which stable one is reached depends on the starting composition. As an example, let $y_{\rm In}=0.8[1+0.5(c_{\rm P}-0.5)]$, so that indium is harder to remove where phosphorus is scarce. The steady indium yield drops to 0.70, the indium fraction rises from 0.714 to 0.740, and the total yield falls by 9%, to 1.04.

**An element that cannot be removed.** If $y_B=0$, everything removed is A, so $R_A=R$. The surface ends as pure B, with $\bar c_A=0$. For constant $N$ the ledger then gives

$$R(1-x_A)=Nx_A\quad\Longrightarrow\quad R=N\frac{x_A}{x_B}.$$

Without diffusion from below the layer, etching stops after this finite loss, which in the example would be about the number of atoms in 2 nm of InP. With interdiffusion, the B-rich zone keeps thickening, $N$ is not constant, and A continues to leave ever more slowly. In either case only A is removed, so stoichiometric etching requires both yields to be positive.

**Arrival from outside.** Let $s$ atoms B per ion reach the surface from the chamber walls or from other parts of the wafer, and let the bulk supply $S$ atoms per ion. The balances become

$$y_Ac_A=x_AS,\qquad y_Bc_B=x_BS+s .$$

Solving for the fractions and setting their sum to one gives

$$S\left(\frac{x_A}{y_A}+\frac{x_B}{y_B}\right)+\frac{s}{y_B}=1
\quad\Longrightarrow\quad
S=\left(1-\frac{s}{y_B}\right)Y,$$

where $Y$ is the yield without arrival. With $s=0.05$ indium atoms per ion, net bulk removal falls by $0.05/0.8=6\%$, to 1.07 atoms per ion, and the surface indium fraction rises to 0.732. Indium makes up 52% of the gross outflow. The net removal, outflow minus arrival, remains stoichiometric. As $s$ approaches $y_B$, etching stops on a surface of pure B.

## The model beside a real process

The ion flux corresponds to 1.6 mA/cm$^2$, which is of the order found in high-density plasmas, and the atomic density is close to that of InP. The yields and the mixing depth are round choices of plausible size, not measurements, so the indium fraction of 0.71 and the rate of 171 nm/min illustrate the mechanism and do not predict a given reactor. The model also assumes constant yields on a laterally uniform surface, and a real surface may satisfy neither condition. The composition dependence assumed above moves the indium fraction by 0.03 and the rate by 9%. If indium-rich material gathers into islands under a uniform ion flux, the balance summed over the area still fixes the mean surface composition, provided that the component yields are constant. If they depend on the local composition, the mean no longer determines the rate, and the size of that error is not estimated here. Islands that persist by drawing indium from their surroundings also recede more slowly than those surroundings, so the surface roughens and the ion flux does not stay uniform. The long-run ledger still holds if the residue per unit area stays bounded.

Wafer temperature matters through thermal desorption of indium chloride. With $\sigma=n^{2/3}=1.17\times10^{15}$ surface sites per cm$^2$, attempt rate $\nu$ and desorption energy $E$, the thermal contribution to the indium yield is

$$y_{\rm th}=\frac{\sigma\nu}{J}e^{-E/k_BT},$$

if every exposed indium atom already carries its full complement of chlorine. That assumption makes it an upper estimate for the chosen $E$ and $\nu$. With the rough values $E=1.6$ eV and $\nu=10^{13}$ s$^{-1}$, $y_{\rm th}$ is about $10^{-11}$ at 350 K and 0.04 at 600 K. It reaches the ion-assisted value of 0.8 near 660 K. At 350 K, neglecting it is safe within this estimate; near 660 K it is not. For fixed $\nu$ the crossover temperature is proportional to $E$, so a 10% change in $E$ moves it by about 66 K. At a fixed 600 K, the same change alters $y_{\rm th}$ by a factor of about 20. The attempt rate matters too: effective values for desorbing molecules can be far above $10^{13}$ s$^{-1}$, and $\nu=10^{17}$ s$^{-1}$ with the same $E$ would lower the crossover to about 500 K. Such high values are the likely ones here: free evaporation of InCl$_3$ with $E=1.6$ eV and a rough sublimation entropy of 180–200 J/(mol K) corresponds to $\nu$ of order $10^{17}$–$10^{18}$ s$^{-1}$, a crossover at 460–490 K, and $y_{\rm th}$ of order $10^{-7}$–$10^{-6}$ at 350 K, still negligible. The value of 660 K is therefore not a safe temperature limit for a real process. Thermal loss of phosphorus, which would act in the opposite direction on the composition, is not included.

## What to do about it

If the component yields depend little on composition, a given percentage increase in one yield raises the rate most when it is made for the element with the larger steady surface fraction, since that fraction is the sensitivity found above. In a 1:1 compound this is the harder element. If the yields vary strongly with composition, the sensitivities must be calculated anew. In the example, a change that increases $y_{\rm In}$ at fixed $y_{\rm P}$ both speeds up etching and reduces the indium enrichment. A hotter wafer does this if it speeds the loss of indium chloride more than the loss of phosphorus. Raising $y_{\rm P}$ alone brings a smaller gain in rate and a more indium-rich surface.

Do not infer equal component yields from a stoichiometric outflow. At steady state, and without arrival from outside, atoms leave the wafer in the bulk ratio for any positive yields. Gas sampled farther away can have a different ratio if products deposit on the chamber walls. The yield ratio can be read from the early outflow ratio, which is $x_Ay_A/(x_By_B)$ while the surface still has the bulk composition. This reading is reliable if a clean surface takes up its working coverage of etching gas, and the outflow is then sampled, within a time much shorter than the relaxation time. In the example that time is 0.57 s for a well-mixed layer, and it is shorter if the mixing is incomplete. Without arrival from outside, the steady surface composition also gives a yield ratio, the one that holds at that composition. The two readings then agree if the yields are constant.

When measuring that composition, compare the probing depth with the altered depth. If a probe weights a depth $L$ uniformly and the altered layer has thickness $d<L$ and nearly the bulk atomic density, the apparent indium fraction is

$$x_{\rm In}+(c_{\rm In}-x_{\rm In})\frac dL .$$

For $d=2$ nm and $L=10$ nm this is $0.5+0.214\times0.2=0.54$, although the layer itself has 0.71. Photoelectron spectroscopy instead weights depth as $e^{-z/\lambda}$, and $d/L$ is then replaced by $1-e^{-d/\lambda}$; for $\lambda=3.3$ nm, a quoted information depth $3\lambda$ of 10 nm, the reading is 0.60.

When etching stops, the altered layer remains. If a later step needs a stoichiometric surface, finish with conditions that bring the two component yields close together. For $y_A=y_B=y$ the steady composition is that of the bulk, and the mixed layer approaches it over a fluence $N/y$, provided that the finishing step does not deepen the mixing. A few times this fluence is enough. The numerical output below lists the main values of the example.

## Values computed for the example and the checks

```
Ion flux: 1.0e+16 cm^-2 s^-1
Ion current density: 1.60 mA/cm2
Component yields P, In: 2.00, 0.80 atoms/ion
Atomic density: 4.0e+22 cm^-3
Mixed layer: 2.0 nm, stock 8.00e+15 cm^-2
Fresh surface, outflow P, In: 1.000, 0.400 atoms/ion
Fresh surface, outflow ratio P/In: 2.50
Steady surface fractions P, In: 0.2857, 0.7143
Steady surface ratio In/P: 2.50
Steady outflow P, In: 0.5714, 0.5714 atoms/ion
Total yield fresh, steady: 1.400, 1.143 atoms/ion
Steady etch rate: 2.857 nm/s = 171.4 nm/min
Relaxation rate constant k: 1.40 atoms/ion
Relaxation fluence: 5.71e+15 cm^-2
Relaxation time: 0.571 s
Time until 1% of the departure is left: 2.63 s
Depth etched by then: 7.88 nm
Excess P removed in transient: 1.71e+15 cm^-2
P share of all atoms removed after 100 nm: 0.5043
Total yield if y_P doubled: 1.333 atoms/ion
Total yield if y_In doubled: 1.778 atoms/ion
Column simulation, hit probabilities P, In: 0.50, 0.20
Column simulation, mean waits P, In: 2.0, 5.0 hits
Column simulation, surface fraction P: 0.2858
Column simulation, removed fraction P: 0.5000
Random alloy x_A=1/3: surface A 0.1664, removed A 0.3335
Mixed-layer simulation, P fraction: 0.3918, formula 0.3921
In atoms twice as large as P, steady P fraction: 0.2857
Strong diffusion, surface P fraction: 0.2857
Strong diffusion, decay depth: 19.99 cells (D/v = 20 cells)
Zero In yield: etching stops after P loss equal to 2.00 nm
Outside In arrival: 0.05 atoms/ion
  surface In fraction: 0.7321
  gross outflow In fraction: 0.5223
  net bulk removal: 1.0714 atoms/ion
In yield varying with composition, relative slope: 0.50
  In yield at steady surface: 0.704 atoms/ion
  surface In fraction: 0.7396
  total yield: 1.0416 atoms/ion
Rough diffusivity: 1.0e-15 cm2/s, D/v: 0.035 nm
Desorption energy, attempt rate: 1.6 eV, 1e+13 s^-1
Surface site density: 1.17e+15 cm^-2
Thermal In removal at 350 K: 1.1e-11 atoms/ion
Thermal In removal at 600 K: 0.043 atoms/ion
Thermal removal equals ion-assisted In yield at: 663 K
```
